**Thomas-Fermi kinetic energy and virial balance in d dimensions**

The program tests \(T[n]=C_d\int n^{1+2/d}d^dr\), where \(n\) is the density and \(C_d\) follows from the unit-ball volume and the spin degeneracy. It also tests \(2T=sV+pW\) for an external potential of power \(s\) and a pair interaction of power \(p\), with external energy \(V\) and pair energy \(W\). Assertions compare \(C_d\) with explicit plane-wave sums in one to four dimensions, and the virial theorem and closed energy formulas with quadrature for eight combinations of dimension and power. Further assertions cover filled harmonic and hydrogenic shells, a quartic trap with harmonic pair attraction, and a Coulomb ion. For 20 electrons in the one-dimensional quartic trap, the Thomas-Fermi energy is 212.06 eV and the sum over numerically diagonalized levels is 212.31 eV. The output also shows the energy falling by 62.66 eV per decade of inner cutoff, once the cutoff is far smaller than the edge radius, for the two-dimensional \(-1/r\) potential in atomic units, where no minimum exists. For the ion with nuclear charge 10 and 8 electrons, the ratio of \(2T\) to \(-(V+W)\) is 1 to the printed precision.

## Program and output

```python
"""Thomas-Fermi kinetic functional in d dimensions and its virial theorem.

Result under test (atomic units, g spin states per orbital):
    T[n] = C_d * integral n^(1+2/d),
    C_d  = d/(2(d+2)) * (2 pi)^2 / (g omega_d)^(2/d),
omega_d = volume of the unit ball.  For v = lam*r^s and a pair energy W with
kernel c*|r-r'|^p, a stationary density with finite energies has
    2 T = s V + p W.
N = electron number, mu = chemical potential, R = edge radius of the density.
"""
import numpy as np
from math import comb
from scipy import constants
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, beta

HARTREE = constants.value("Hartree energy in eV")
BOHR = constants.value("Bohr radius") * 1e10      # angstrom


def ball(d):
    return np.pi ** (d / 2) / gamma(d / 2 + 1)


def kinetic_constant(d, g=2):
    return d / (2 * (d + 2)) * (2 * np.pi) ** 2 / (g * ball(d)) ** (2 / d)


def close(a, b, tol):
    return abs(a - b) <= tol * max(abs(a), abs(b))


# --- unit ball by slicing, starting from the interval of length 2
volume = 2.0
for d in range(2, 7):
    volume *= quad(lambda x: (1 - x * x) ** ((d - 1) / 2), -1, 1)[0]
    assert close(volume, ball(d), 1e-7)

# --- kinetic constant from explicit sums over plane waves in a unit box
print("C_d for g=2, and relative error against plane-wave sum")
for d, radius in ((1, 400), (2, 300), (3, 60), (4, 20)):
    squares = np.arange(-radius, radius + 1) ** 2
    m2 = squares
    for _ in range(d - 1):
        m2 = np.add.outer(m2, squares)
    filled = m2[m2 <= radius ** 2]
    for g in (1, 2):
        number = g * filled.size
        kinetic = g * 0.5 * (2 * np.pi) ** 2 * float(filled.sum())
        local = kinetic_constant(d, g) * number ** (1 + 2 / d)
        assert close(kinetic, local, 1e-3)
    c = kinetic_constant(d)
    print(f"d={d}: omega={ball(d):.5f}, C={c:.6f} a.u. = "
          f"{c*HARTREE*BOHR**2:.4f} eV A^2, err={local/kinetic-1:.1e}")


# --- radial integrals; r = R*y^4 softens singular behaviour at the origin
def radial(d, f, R, power=0.0):
    def integrand(y):
        r = R * y ** 4
        return f(r) * r ** (d - 1 + power) * 4 * R * y ** 3
    return d * ball(d) * quad(integrand, 0, 1, limit=300,
                             epsabs=0, epsrel=1e-9)[0]


def density(d, s, lam, mu):
    front = 2 * ball(d) / (2 * np.pi) ** d
    return lambda r: front * (2 * max(mu - lam * r ** s, 0.0)) ** (d / 2)


def energies(d, s, lam, n, R):
    T = kinetic_constant(d) * radial(d, lambda r: n(r) ** (1 + 2 / d), R)
    return T, lam * radial(d, n, R, s)


def closed_mu(d, s, lam, N, g=2):
    """Chemical potential from the Beta-function count of electrons."""
    a = d / 2 + d / s
    arg = d / s if s > 0 else d / abs(s) - d / 2
    unit_R = (1 / abs(lam)) ** (1 / s)
    unit_N = (g * ball(d) ** 2 * d / (2 * np.pi) ** d * 2 ** (d / 2)
              * unit_R ** d * beta(arg, d / 2 + 1) / abs(s))
    return np.sign(s) * (N / unit_N) ** (1 / a)


def closed_energy(d, s, lam, N):
    a = d / 2 + d / s
    return closed_mu(d, s, lam, N) * N * a / (a + 1)


print("Virial by quadrature, N=10, |lam|=1 a.u. (dimensionless)")
for d, s in ((1, 4), (2, 1), (2, 2), (3, 2), (5, 3),
             (3, -1), (2, -0.5), (1, -0.5)):
    lam, N = float(np.sign(s)), 10

    def excess(logmu):
        mu = lam * np.exp(logmu)
        R = (mu / lam) ** (1 / s)
        return np.log(radial(d, density(d, s, lam, mu), R) / N)

    mu = lam * np.exp(brentq(excess, -12, 12, xtol=1e-11))
    R = (mu / lam) ** (1 / s)
    T, V = energies(d, s, lam, density(d, s, lam, mu), R)
    assert close(2 * T, s * V, 1e-6)
    assert close((1 + 2 / d) * T + V, mu * N, 1e-6)
    assert close(mu, closed_mu(d, s, lam, N), 1e-6)
    assert close(T + V, closed_energy(d, s, lam, N), 1e-6)
    print(f"d={d}, s={s}: T/V={T/V:.5f}, E/(mu N)={(T+V)/(mu*N):.5f}")

# --- scaling, and the virial theorem as necessary but not sufficient
d, s, lam, N = 2, 1, 1.0, 10


def gaussian_energies(width_inverse):
    w = width_inverse
    n = lambda r: N * (w * w / np.pi) ** (d / 2) * np.exp(-(w * r) ** 2)
    return energies(d, s, lam, n, 9 / w)


best = minimize_scalar(lambda q: sum(gaussian_energies(np.exp(q))),
                       bounds=(-4, 3), method="bounded",
                       options={"xatol": 1e-9})
T, V = gaussian_energies(np.exp(best.x))
T2, V2 = gaussian_energies(2 * np.exp(best.x))
assert close(2 * T, s * V, 1e-5)
assert close(T2, 4 * T, 1e-7) and close(V2, V / 2, 1e-7)
E_tf = closed_energy(d, s, lam, N)
assert T + V > E_tf * 1.001
print("Gaussian trial density, d=2, s=1, N=10")
print(f"best width: 2T/(sV)={2*T/(s*V):.5f}, "
      f"energy excess={100*((T+V)/E_tf-1):.3f} %")
print(f"half that width: 2T/(sV)={2*T2/(s*V2):.4f}")

# --- excluded boundary d=2, s=-1: finite N, energy without lower bound
n_edge = density(2, -1, -1.0, -0.5)


def outside(cutoff):
    def shell(q, energy):
        r = np.exp(q)
        n = n_edge(r)
        value = kinetic_constant(2) * n * n - n / r if energy else n
        return value * 2 * np.pi * r * r
    return [quad(shell, np.log(cutoff), np.log(2.0), args=(e,),
                 limit=300)[0] for e in (False, True)]


cut = [outside(10.0 ** -k) for k in (3, 4, 5)]
drops = [cut[1][1] - cut[0][1], cut[2][1] - cut[1][1]]
assert all(close(x, -np.log(10), 1e-4) for x in drops)
assert close(cut[2][0], 2.0, 1e-4)
print("d=2, v=-1/r, mu=-0.5 (a.u.): inner cutoff 1e-5 bohr")
print(f"N outside cutoff={cut[2][0]:.4f}, "
      f"energy change per decade={drops[1]*HARTREE:.3f} eV")

# --- closed energies against sums over filled quantum shells
for d in (1, 2, 3):
    shells = [(k + d / 2, 2 * comb(k + d - 1, d - 1)) for k in range(60)]
    number = sum(deg for _, deg in shells)
    exact = sum(e * deg for e, deg in shells)
    assert close(exact, closed_energy(d, 2, 0.5, number), 2e-3)
    print(f"harmonic d={d}, 60 shells: E_TF/E_quantum="
          f"{closed_energy(d, 2, 0.5, number)/exact:.6f}")
ratios = []
for top in (25, 100):
    number = sum(2 * k * k for k in range(1, top + 1))
    exact = sum(2 * k * k * (-0.5 / k ** 2) for k in range(1, top + 1))
    ratios.append(closed_energy(3, -1, -1.0, number) / exact)
assert abs(ratios[1] - 1) < 0.01 and abs(ratios[1] - 1) < abs(ratios[0] - 1)
print(f"hydrogenic d=3: E_TF/E_quantum={ratios[0]:.5f} (25 shells), "
      f"{ratios[1]:.5f} (100)")


# --- worked example: quartic trap in one dimension
def quantum_quartic(N, lam):
    """Sinc-grid diagonalization; two electrons in each of N/2 levels."""
    edge = (closed_mu(1, 4, lam, N) / lam) ** 0.25
    reach = edge + 2.5 * lam ** (-1 / 6)
    x = np.linspace(-reach, reach, 401)
    h = x[1] - x[0]
    diff = np.subtract.outer(np.arange(401), np.arange(401))
    safe = np.where(diff == 0, 1, diff)
    kin = np.where(diff == 0, np.pi ** 2 / 6,
                   (1.0 - 2.0 * (diff % 2)) / safe ** 2) / h ** 2
    pot = lam * x ** 4
    _, states = np.linalg.eigh(kin + np.diag(pot))
    occ = states[:, :N // 2]
    return 2 * np.sum(occ * (kin @ occ)), 2 * np.sum(pot[:, None] * occ ** 2)


lam_eV, N = 0.01, 20
lam = lam_eV / HARTREE * BOHR ** 4
mu = closed_mu(1, 4, lam, N)
R = (mu / lam) ** 0.25
n = density(1, 4, lam, mu)
T, V = energies(1, 4, lam, n, R)
Tq, Vq = quantum_quartic(N, lam)
assert close(radial(1, n, R), N, 1e-7)
assert close(T, 2 * V, 1e-7) and close(Tq, 2 * Vq, 1e-7)
print(f"Quartic trap d=1: N={N}, lam={lam_eV} eV/A^4 = {lam:.5e} a.u.")
print(f"mu={mu*HARTREE:.4f} eV, edge R={R*BOHR:.4f} A")
print(f"central density={n(0.0)/BOHR:.4f} 1/A")
print(f"TF:      T={T*HARTREE:.3f}, V={V*HARTREE:.3f}, "
      f"E={(T+V)*HARTREE:.3f} eV")
print(f"quantum: T={Tq*HARTREE:.3f}, V={Vq*HARTREE:.3f}, "
      f"E={(Tq+Vq)*HARTREE:.3f} eV")
print(f"TF total energy={T+V:.5f} hartree")
errors = []
for number in (4, 20, 80):
    errors.append(closed_energy(1, 4, lam, number)
                  / sum(quantum_quartic(number, lam)) - 1)
    print(f"N={number}: TF energy error={100*errors[-1]:.4f} %")
assert abs(errors[0]) > abs(errors[1]) > abs(errors[2])
assert abs(errors[1]) < 0.01

# --- different powers s=4 and p=2: quartic trap with pair attraction
lam, spring, N = 0.01, 0.02, 6
nodes, weights = np.polynomial.legendre.leggauss(200)
theta = nodes * np.pi / 2


def pair_density(R):
    x = R * np.sin(theta)
    w = weights * np.pi / 2 * R * np.cos(theta)
    local = lam * (R ** 4 - x ** 4) + spring * N * (R ** 2 - x ** 2)
    return x, w, 2 / np.pi * np.sqrt(2 * local)


def pair_excess(R):
    _, w, n = pair_density(R)
    return w @ n - N


R = brentq(pair_excess, 0.01, 50, xtol=1e-12)
x, w, n = pair_density(R)
T = kinetic_constant(1) * (w @ n ** 3)
V = lam * (w @ (n * x ** 4))
q = w * n
kernel = spring * np.subtract.outer(x, x) ** 2
W = 0.5 * q @ kernel @ q
local_mu = np.pi ** 2 * n ** 2 / 8 + lam * x ** 4 + kernel @ q
assert np.ptp(local_mu) < 1e-9 * abs(local_mu.mean())
assert close(2 * T, 4 * V + 2 * W, 1e-8)
assert close(3 * T + V + 2 * W, local_mu.mean() * N, 1e-8)
print(f"Pair model d=1, s=4, p=2: N={N}, lam={lam}, c={spring} a.u.")
print(f"T={T*HARTREE:.4f}, V={V*HARTREE:.4f}, W={W*HARTREE:.4f} eV")
print(f"2T={2*T*HARTREE:.4f}, 4V+2W={(4*V+2*W)*HARTREE:.4f} eV")

# --- Coulomb ion: screening function integrated inward from the edge
Z, N = 10, 8
ionization = (Z - N) / Z
length = 0.5 * (3 * np.pi / 4) ** (2 / 3) * Z ** (-1 / 3)


def inward(edge):
    def rhs(u, y):                    # u = sqrt(r/length)
        return [2 * u * y[1], 2 * max(y[0], 0.0) ** 1.5]
    return solve_ivp(rhs, (np.sqrt(edge), 0.0), [0.0, -ionization / edge],
                     method="DOP853", rtol=1e-10, atol=1e-12,
                     dense_output=True)


edge = brentq(lambda e: inward(e).y[0, -1] - 1, 1, 9, xtol=1e-10)
u = np.linspace(0, np.sqrt(edge), 20001)
phi = np.maximum(inward(edge).sol(u)[0], 0)
scaled_n = (2 * Z * phi) ** 1.5 / (3 * np.pi ** 2)   # n * r^(3/2)
shell_over_r = 8 * np.pi * np.sqrt(length) * scaled_n
shell = shell_over_r * length * u ** 2
charge = cumulative_trapezoid(shell, u, initial=0)
T = kinetic_constant(3) * trapezoid(scaled_n ** (2 / 3) * shell_over_r, u)
V = -Z * trapezoid(shell_over_r, u)
W = trapezoid(charge * shell_over_r, u)
r_edge = length * edge
mu = -(Z - N) / r_edge
assert close(charge[-1], N, 1e-5)
assert close(2 * T, -(V + W), 1e-5)
assert close(5 / 3 * T + V + 2 * W, mu * N, 1e-4)
assert close(T + V + W, -T, 1e-5)
print(f"TF ion Z={Z}, N={N}: integrated N={charge[-1]:.5f}")
print(f"edge={r_edge*BOHR:.4f} A, mu={mu*HARTREE:.4f} eV")
print(f"T={T*HARTREE:.2f}, V={V*HARTREE:.2f}, W={W*HARTREE:.2f} eV")
print(f"E={(T+V+W)*HARTREE:.2f} eV = {T+V+W:.4f} hartree")
print(f"2T/(-(V+W))={-2*T/(V+W):.7f}")
print("OK")
```

Output:

```
C_d for g=2, and relative error against plane-wave sum
d=1: omega=2.00000, C=0.411234 a.u. = 3.1336 eV A^2, err=1.6e-06
d=2: omega=3.14159, C=1.570796 a.u. = 11.9694 eV A^2, err=-1.1e-07
d=3: omega=4.18879, C=2.871234 a.u. = 21.8787 eV A^2, err=1.3e-06
d=4: omega=4.93480, C=4.188790 a.u. = 31.9184 eV A^2, err=1.3e-05
Virial by quadrature, N=10, |lam|=1 a.u. (dimensionless)
d=1, s=4: T/V=2.00000, E/(mu N)=0.42857
d=2, s=1: T/V=0.50000, E/(mu N)=0.75000
d=2, s=2: T/V=1.00000, E/(mu N)=0.66667
d=3, s=2: T/V=1.00000, E/(mu N)=0.75000
d=5, s=3: T/V=1.50000, E/(mu N)=0.80645
d=3, s=-1: T/V=-0.50000, E/(mu N)=3.00000
d=2, s=-0.5: T/V=-0.25000, E/(mu N)=1.50000
d=1, s=-0.5: T/V=-0.25000, E/(mu N)=3.00000
Gaussian trial density, d=2, s=1, N=10
best width: 2T/(sV)=1.00000, energy excess=1.549 %
half that width: 2T/(sV)=8.0000
d=2, v=-1/r, mu=-0.5 (a.u.): inner cutoff 1e-5 bohr
N outside cutoff=2.0000, energy change per decade=-62.657 eV
harmonic d=1, 60 shells: E_TF/E_quantum=1.000000
harmonic d=2, 60 shells: E_TF/E_quantum=0.999966
harmonic d=3, 60 shells: E_TF/E_quantum=0.999910
hydrogenic d=3: E_TF/E_quantum=1.01987 (25 shells), 1.00499 (100)
Quartic trap d=1: N=20, lam=0.01 eV/A^4 = 2.88173e-05 a.u.
mu=24.7408 eV, edge R=7.0527 A
central density=1.6223 1/A
TF:      T=141.376, V=70.688, E=212.064 eV
quantum: T=141.543, V=70.771, E=212.314 eV
TF total energy=7.79321 hartree
N=4: TF energy error=-2.8926 %
N=20: TF energy error=-0.1179 %
N=80: TF energy error=-0.0074 %
Pair model d=1, s=4, p=2: N=6, lam=0.01, c=0.02 a.u.
T=79.5321, V=17.0852, W=45.3616 eV
2T=159.0642, 4V+2W=159.0642 eV
TF ion Z=10, N=8: integrated N=8.00000
edge=1.5164 A, mu=-18.9915 eV
T=4492.47, V=-10330.49, W=1345.56 eV
E=-4492.47 eV = -165.0951 hartree
2T/(-(V+W))=1.0000000
OK
```
